**Stoney's formula and the order at which the film modulus enters**

The program examines $F\simeq M_sh_s^2\kappa/6$, where $F$ is the film force per unit width, $M_s$ the wafer's biaxial modulus, $h_s$ its thickness and $\kappa$ the curvature. It asserts symbolically that the assumed strain field satisfies three-dimensional elasticity for a cubic (001) layer. It compares the complete bilayer formulas with direct integration of force and moment, and asserts that the film modulus enters at third order in thickness ratio for the mean stress after bending, but at first order for the stress before relaxation. Graded and saturating films are also tested, as is the large-deflection estimate for the edge slope. For a 1 µm film on a 725 µm silicon wafer, a 95 µm bow change gives 301 N/m and 301 MPa. Changing the assumed film modulus from 5 to 600 GPa at fixed curvature moves the mean stress by about 3 Pa, but the inferred misfit strain by a factor of more than 100. The output also sizes wafer stretching, gravity sag, wafer-thickness error and a temperature offset; the material constants and example inputs are rough typical values.

## Check in Python

```python
"""Stoney's formula: film force per width F = M_s h_s^2 kappa / 6.

The film modulus is absent at leading order in eta = h_f/h_s.
h_s, h_f: wafer and film thickness; M_s, M_f: biaxial moduli; m = M_f/M_s.
kappa: curvature, positive when the film side is concave.
Initial stress: film stress before the wafer relaxes.
Mean stress: thickness average of the stress in the bent, relaxed film.
Scaled calculations use h_s = 1 and M_s = 1; z starts at the wafer mid-plane.
All material constants and example inputs are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy.constants import g
from scipy.optimize import least_squares, root

nodes, weights = np.polynomial.legendre.leggauss(24)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2


def relax_bilayer(eta, modulus, initial_stress):
    """Solve zero net force and moment by integrating stress through depth.

    modulus and initial_stress are functions of film depth fraction 0..1.
    Returns mid-plane strain, curvature, film force, film moment.
    """
    z_w, w_w = unit_nodes - 0.5, unit_weights
    z_f, w_f = 0.5 + eta * unit_nodes, eta * unit_weights
    m_f = modulus(unit_nodes) * np.ones_like(z_f)
    s_0 = initial_stress(unit_nodes) * np.ones_like(z_f)
    z = np.concatenate([z_w, z_f])
    w = np.concatenate([w_w, w_f])
    stiffness = np.concatenate([np.ones_like(z_w), m_f])
    a0, a1, a2 = [np.sum(w * stiffness * z**n) for n in range(3)]
    load = -np.array([np.sum(w_f * s_0), np.sum(w_f * s_0 * z_f)])
    strain, curvature = np.linalg.solve([[a0, -a1], [a1, -a2]], load)
    stress = s_0 + m_f * (strain - curvature * z_f)
    return (strain, curvature, np.sum(w_f * stress),
            np.sum(w_f * stress * z_f))


def uniform_film(eta, m):
    return relax_bilayer(eta, lambda s: m, lambda s: 1.0)


# Three-dimensional elasticity of the assumed strain field, cubic (001) layer.
x, y, z = sp.symbols("x y z", real=True)
c11, c12, c44, e0, k = sp.symbols("c11 c12 c44 e0 k", positive=True)
coords = (x, y, z)
disp = ((e0 - k*z)*x, (e0 - k*z)*y,
        k*(x**2 + y**2)/2 - 2*c12/c11*(e0*z - k*z**2/2))
strain_3d = sp.Matrix(3, 3, lambda i, j: (
    sp.diff(disp[i], coords[j]) + sp.diff(disp[j], coords[i])) / 2)
stress_3d = sp.Matrix(3, 3, lambda i, j: (
    (c11 - c12)*strain_3d[i, i] + c12*strain_3d.trace()
    if i == j else 2*c44*strain_3d[i, j]))
for i in range(3):
    divergence = sum(sp.diff(stress_3d[i, j], coords[j]) for j in range(3))
    assert sp.simplify(divergence) == 0
    assert sp.simplify(stress_3d[i, 2]) == 0
biaxial_symbolic = c11 + c12 - 2*c12**2/c11
assert sp.simplify(stress_3d[0, 0] - biaxial_symbolic*(e0 - k*z)) == 0

# Silicon elastic constants and directional moduli in the wafer plane.
C11, C12, C44 = 166e9, 64e9, 80e9
M_s = C11 + C12 - 2*C12**2/C11
C = np.diag([C11 - C12]*3 + [C44]*3)
C[:3, :3] += C12
S = np.linalg.inv(C)


def directional_constants(angle):
    n = np.array([np.cos(angle), np.sin(angle)])
    t = np.array([-n[1], n[0]])
    e = S @ np.array([n[0]**2, n[1]**2, 0, 0, 0, n[0]*n[1]])
    tensor = np.array([[e[0], e[5]/2], [e[5]/2, e[1]]])
    along, across = n @ tensor @ n, t @ tensor @ t
    return 1/along, -across/along


for angle in (0, 0.3, np.pi/4, 1.1):
    young, poisson = directional_constants(angle)
    assert np.isclose(young/(1 - poisson), M_s, rtol=1e-11)
E_100, nu_100 = directional_constants(0)
E_110, nu_110 = directional_constants(np.pi/4)

# Complete formulas against direct force and moment integration.
for eta in (0.002, 0.07, 0.6):
    for m in (0.03, 0.9, 3.5):
        strain, curv, force, moment = uniform_film(eta, m)
        denominator = 1 + 4*m*eta + 6*m*eta**2 + 4*m*eta**3 + m**2*eta**4
        assert np.isclose(curv, 6*eta*(1 + eta)/denominator, rtol=1e-10)
        assert np.isclose(curv, 6*force*(1 + eta)/(1 + m*eta**3), rtol=1e-10)
        assert np.isclose(strain, -force, rtol=1e-10)

# Order at which the film modulus enters for the two meanings of stress.
for m in (0.2, 1.0, 3.0):
    eta = 1e-4
    strain, curv, force, moment = uniform_film(eta, m)
    assert abs((6*eta/curv - 1)/eta - (4*m - 1)) < 0.01
    assert abs((force/eta - 1)/eta + 4*m) < 0.02
    assert abs((strain - curv/2)/(-4*force) - 1) < 2*eta
    eta = 0.01
    strain, curv, force, moment = uniform_film(eta, m)
    assert abs((curv/(6*force*(1 + eta)) - 1)/eta**3 + m) < 1e-3*m

# A film graded in both modulus and initial stress.
graded = relax_bilayer(0.02, lambda s: 0.3 + 2*s**2, lambda s: 0.4 + 1.2*s)
assert np.isclose(graded[1], 12*graded[3], rtol=1e-10)
assert abs(graded[1]/(6*graded[2]) - 1) < 2*0.02

# Worked example: measured bow change to film stress.
h_s, h_f, radius, bow = 725e-6, 1e-6, 0.100, 95e-6
eta = h_f/h_s
kappa = 2*bow/radius**2
force_width = M_s*h_s**2*kappa/6
stoney_stress = force_width/h_f
film_moduli = (5e9, 160e9, 600e9)
inversions = []
for M_f in film_moduli:
    strain, curv, force, moment = uniform_film(eta, M_f/M_s)
    initial = M_s*kappa*h_s/curv
    mean = initial*force/eta
    inversions.append((M_f, mean, initial, initial/M_f))
mean_values = np.array([row[1] for row in inversions])
assert np.ptp(mean_values)/stoney_stress < 1e-7
assert np.max(abs(mean_values/stoney_stress - 1)) < 1.1*eta

M_metal = film_moduli[1]
strain, curv, force, moment = uniform_film(eta, M_metal/M_s)
scale = kappa*h_s/curv
top_strain = scale*(strain - curv/2)
bottom_strain = scale*(strain + curv/2)
assert np.isclose(M_s*bottom_strain, 2*force_width/h_s, rtol=0.01)

# Saturating film stress, a stand-in for yielding under one-way loading.
flow_stress, misfit = 300e6, 5e-3
flow, m_metal = flow_stress/M_s, M_metal/M_s
unit_force = flow*eta
z_w, z_f = unit_nodes - 0.5, 0.5 + eta*unit_nodes


def saturated_stress(v):
    local = misfit + unit_force*(v[0] - v[1]*z_f)
    return flow*np.tanh(m_metal*local/flow)


def saturated_balance(v):
    wafer = v[0] - v[1]*z_w
    film = saturated_stress(v)/flow
    return [np.sum(unit_weights*wafer) + np.sum(unit_weights*film),
            np.sum(unit_weights*wafer*z_w) + np.sum(unit_weights*film*z_f)]


solution = root(saturated_balance, [-0.5, 3.0], tol=1e-12)
assert np.max(np.abs(saturated_balance(solution.x))) < 1e-9
carried = M_s*np.sum(unit_weights*saturated_stress(solution.x))
recovered = M_s*solution.x[1]*unit_force/(6*eta)
elastic_guess = M_metal*misfit
assert abs(recovered/carried - 1) < 2*eta
assert elastic_guess/carried > 2


def large_deflection(natural, nu):
    """Minimize isotropic free-disc stretching plus bending energy.

    Radius is scaled to 1 and deflection to wafer thickness.
    natural is the small-deflection curvature in these scaled units.
    Returns edge slope and bow, each divided by its linear value.
    """
    r = unit_nodes
    root_w = np.sqrt(unit_weights*r)

    def residual(p):
        a, b = p[:4], p[4:]
        slope = sum(2*j*a[j-1]*r**(2*j-1) for j in range(1, 5))
        second = sum(2*j*(2*j-1)*a[j-1]*r**(2*j-2) for j in range(1, 5))
        u_r = sum(b[j-1]*r**(2*j-2) for j in range(1, 6))
        du = sum((2*j-1)*b[j-1]*r**(2*j-2) for j in range(1, 6))
        pairs = ((du + slope**2/2, u_r, 1.0),
                 (second - natural, slope/r - natural, 1/np.sqrt(12)))
        parts = []
        for p1, p2, factor in pairs:
            parts.append(factor*root_w*np.sqrt((1 + nu)/2)*(p1 + p2))
            parts.append(factor*root_w*np.sqrt((1 - nu)/2)*(p1 - p2))
        return np.concatenate(parts)

    start = np.zeros(9)
    start[0] = natural/2
    fit = least_squares(residual, start, jac="3-point",
                        xtol=1e-14, ftol=1e-14, gtol=1e-14)
    a = fit.x[:4]
    edge_slope = sum(2*j*a[j-1] for j in range(1, 5))
    return edge_slope/natural, np.sum(a)/(natural/2)


natural = kappa*radius**2/h_s
bow_losses, slope_losses, slope_estimates = [], [], []
for nu in (nu_100, nu_110):
    slope_ratio, bow_ratio = large_deflection(natural, nu)
    estimate = (1 - nu)*(natural/4)**2
    assert abs((1 - slope_ratio)/estimate - 1) < 0.05
    bow_losses.append(1 - bow_ratio)
    slope_losses.append(1 - slope_ratio)
    slope_estimates.append(estimate)

# Gravity sag of an isotropic disc simply supported at its edge.
r, R, D, p, nu = sp.symbols("r R D p nu", positive=True)
sag_shape = p/(64*D)*(R**2 - r**2)*((5 + nu)/(1 + nu)*R**2 - r**2)


def laplacian(f):
    return sp.diff(r*sp.diff(f, r), r)/r


assert sp.simplify(laplacian(laplacian(sag_shape)) - p/D) == 0
edge_moment = sp.diff(sag_shape, r, 2) + nu*sp.diff(sag_shape, r)/r
assert sp.simplify(edge_moment.subs(r, R)) == 0
density = 2330.0
plate_stiffness = E_100*h_s**3/(12*(1 - nu_100**2))
sag = float(sag_shape.subs({r: 0, R: radius, D: plate_stiffness,
                            p: density*g*h_s, nu: nu_100}))

thickness_error = 5e-6
thickness_effect = (1 + thickness_error/h_s)**2 - 1
expansion_difference, temperature_offset = 14e-6, 10.0
thermal_stress = M_metal*expansion_difference*temperature_offset

print(f"Silicon C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Wafer biaxial modulus: {M_s/1e9:.2f} GPa")
print(f"Young modulus along [100], [110]: {E_100/1e9:.1f}, {E_110/1e9:.1f} GPa")
print(f"Poisson ratio for [100], [110]: {nu_100:.3f}, {nu_110:.3f}")
print(f"Wafer thickness, radius: {h_s*1e6:.0f} um, {radius*1e3:.0f} mm")
print(f"Film thickness: {h_f*1e6:.1f} um; thickness ratio: {eta:.6f}")
print(f"Measured bow change: {bow*1e6:.1f} um")
print(f"Curvature: {kappa:.5f} 1/m; radius of curvature: {1/kappa:.2f} m")
print(f"Force per width: {force_width:.2f} N/m")
print(f"Stoney film stress: {stoney_stress/1e6:.2f} MPa")
print("Complete inversion of the same curvature:")
for M_f, mean, initial, mismatch in inversions:
    print(f" M_f {M_f/1e9:.0f} GPa: mean {mean/1e6:.3f} MPa, "
          f"initial {initial/1e6:.3f} MPa, misfit {mismatch:.3e}")
print(f"Spread of the three mean stresses: {np.ptp(mean_values):.3f} Pa")
print(f"Wafer stress at film side: {M_s*top_strain/1e6:.3f} MPa")
print(f"Wafer stress at back side: {M_s*bottom_strain/1e6:.3f} MPa")
print(f"Wafer strain at film side: {top_strain:.3e}")
print(f"Relaxed share of initial stress, M_f {M_metal/1e9:.0f} GPa: "
      f"{100*(1 - force/eta):.3f} %")
print(f"Thicker films, M_f {M_metal/1e9:.0f} GPa, stress / Stoney stress:")
for ratio in (0.001, 0.01, 0.1):
    result = uniform_film(ratio, m_metal)
    print(f" h_f/h_s {ratio:.3f}: mean {6*result[2]/result[1]:.5f}, "
          f"initial {6*ratio/result[1]:.5f}")
print(f"Saturating film: limit {flow_stress/1e6:.0f} MPa, misfit {misfit:.3f}")
print(f" Elastic extrapolation: {elastic_guess/1e6:.1f} MPa")
print(f" Mean stress carried: {carried/1e6:.2f} MPa")
print(f" Stoney stress from its curvature: {recovered/1e6:.2f} MPa")
print("Large-deflection losses, isotropic estimates, [100] and [110] ratios:")
print(f" Bow: {100*bow_losses[0]:.3f}, {100*bow_losses[1]:.3f} %")
print(f" Edge slope: {100*slope_losses[0]:.3f}, {100*slope_losses[1]:.3f} %")
print(f" Edge-slope formula: {100*slope_estimates[0]:.3f}, "
      f"{100*slope_estimates[1]:.3f} %")
print(f"Silicon density: {density:.0f} kg/m3")
print(f"Gravity sag, edge support: {sag*1e6:.1f} um")
print(f"Wafer thickness error {thickness_error*1e6:.0f} um changes stress by "
      f"{100*thickness_effect:.2f} %")
print(f"Film-wafer expansion difference: {expansion_difference*1e6:.0f} ppm/K")
print(f"Stress change for {temperature_offset:.0f} K offset: "
      f"{thermal_stress/1e6:.1f} MPa")
print("verified")
```

Printed output:

```
Silicon C11, C12, C44: 166, 64, 80 GPa
Wafer biaxial modulus: 180.65 GPa
Young modulus along [100], [110]: 130.4, 169.7 GPa
Poisson ratio for [100], [110]: 0.278, 0.061
Wafer thickness, radius: 725 um, 100 mm
Film thickness: 1.0 um; thickness ratio: 0.001379
Measured bow change: 95.0 um
Curvature: 0.01900 1/m; radius of curvature: 52.63 m
Force per width: 300.69 N/m
Stoney film stress: 300.69 MPa
Complete inversion of the same curvature:
 M_f 5 GPa: mean 300.275 MPa, initial 300.321 MPa, misfit 6.006e-02
 M_f 160 GPa: mean 300.275 MPa, initial 301.745 MPa, misfit 1.886e-03
 M_f 600 GPa: mean 300.275 MPa, initial 305.789 MPa, misfit 5.096e-04
Spread of the three mean stresses: 2.595 Pa
Wafer stress at film side: -1.658 MPa
Wafer stress at back side: 0.830 MPa
Wafer strain at film side: -9.180e-06
Relaxed share of initial stress, M_f 160 GPa: 0.487 %
Thicker films, M_f 160 GPa, stress / Stoney stress:
 h_f/h_s 0.001: mean 0.99900, initial 1.00255
 h_f/h_s 0.010: mean 0.99010, initial 1.02571
 h_f/h_s 0.100: mean 0.90990, initial 1.28276
Saturating film: limit 300 MPa, misfit 0.005
 Elastic extrapolation: 800.0 MPa
 Mean stress carried: 297.09 MPa
 Stoney stress from its curvature: 297.50 MPa
Large-deflection losses, isotropic estimates, [100] and [110] ratios:
 Bow: 0.468, 0.571 %
 Edge slope: 0.306, 0.396 %
 Edge-slope formula: 0.310, 0.403 %
Silicon density: 2330 kg/m3
Gravity sag, edge support: 23.8 um
Wafer thickness error 5 um changes stress by 1.38 %
Film-wafer expansion difference: 14 ppm/K
Stress change for 10 K offset: 22.4 MPa
verified
```
